# How uniform space charge raises a film's mean inverse susceptibility: test program

```python
"""Uniform frozen charge in a symmetric, unbiased nonlinear dielectric film.

Result under test: for E = a*P + b*P**3 and D close to P, the thickness mean
of dE/dP is a + b*rho**2*t**2/4.
E field, P polarization, D displacement, rho charge density, t thickness.
The test side solves the nonlinear Poisson equation for the potential and
differentiates the electrode response; it does not assume a profile of P.
SI units are used internally. Material inputs are rough typical values.
"""
import numpy as np
from scipy.constants import e, epsilon_0, h as planck, hbar, k as boltzmann, m_e
from scipy.integrate import quad
from scipy.linalg import solve_banded

chi = 300.0
a = 1 / (epsilon_0 * chi)
b = 7.0e9
t = 50e-9
charge_number = 2.0e25
rho = e * charge_number
temperature = 300.0


def polarization(field):
    """Real root P of a*P + b*P**3 = field, for positive a and b."""
    scale = np.sqrt(a / (3 * b))
    return 2 * scale * np.sinh(np.arcsinh(1.5 * field / (a * scale)) / 3)


def solve_film(voltage, density, thickness, vacuum=0.0, cells=400):
    """Newton solution; returns node potential, face field and face D."""
    step = thickness / cells
    potential = np.linspace(voltage, 0.0, cells + 1)
    for _ in range(80):
        field = -np.diff(potential) / step
        pol = polarization(field)
        displacement = vacuum * field + pol
        slope = (vacuum + 1 / (a + 3 * b * pol**2)) / step
        residual = np.diff(displacement) - density * step
        bands = np.zeros((3, cells - 1))
        bands[0, 1:] = -slope[1:-1]
        bands[1] = slope[1:] + slope[:-1]
        bands[2, :-1] = -slope[1:-1]
        change = solve_banded((1, 1), bands, -residual)
        potential[1:-1] += change
        if np.max(np.abs(change)) < 1e-11:
            break
    else:
        raise RuntimeError("Poisson solution did not converge")
    field = -np.diff(potential) / step
    return potential, field, vacuum * field + polarization(field)


def measured_inverse(voltage, density, thickness, vacuum=0.0):
    """Mean dE/dD from a small change of electrode voltage."""
    dv = 1e-3
    upper = solve_film(voltage + dv, density, thickness, vacuum)[2].mean()
    lower = solve_film(voltage - dv, density, thickness, vacuum)[2].mean()
    return 2 * dv / thickness / (upper - lower)


# The rise, for several charges and thicknesses, including negative charge.
worst_rise = 0.0
for charge_factor, size_factor in [(1, 1), (2, 1), (1, 2), (-1.5, 1.5)]:
    r, d = charge_factor * rho, size_factor * t
    numerical_rise = measured_inverse(0.0, r, d) - a
    formula_rise = b * r**2 * d**2 / 4
    worst_rise = max(worst_rise, abs(numerical_rise / formula_rise - 1))
assert worst_rise < 1e-4

rise = b * rho**2 * t**2 / 4
mean_inverse = a + rise

# The unbiased state has no mean polarization, and P is linear in x.
potential, field, displacement = solve_film(0.0, rho, t)
edge_p = rho * t / 2
faces = (np.arange(400) + 0.5) * t / 400 - t / 2
assert abs(displacement.mean()) < 1e-9 * edge_p
assert np.max(np.abs(displacement - rho * faces)) < 1e-8 * edge_p
centre_potential = a * rho * t**2 / 8 + b * rho**3 * t**4 / 64
assert abs(potential[200] / centre_potential - 1) < 1e-4

# The renormalized force law and its slope at finite voltage.
worst_bias = 0.0
for voltage in (0.2, 0.5, 1.0):
    p0 = solve_film(voltage, rho, t)[2].mean()
    law = mean_inverse * p0 + b * p0**3
    slope_law = mean_inverse + 3 * b * p0**2
    worst_bias = max(worst_bias, abs(law * t / voltage - 1),
                     abs(measured_inverse(voltage, rho, t) / slope_law - 1))
assert worst_bias < 1e-5

# Inverse of the mean susceptibility, a different average.
mean_chi = quad(lambda u: 1 / (a + 3 * b * (rho * t * u)**2),
                -0.5, 0.5)[0] / epsilon_0
effective_chi = 1 / (epsilon_0 * mean_inverse)
assert mean_chi > effective_chi

# Vacuum part of D restored.
full_inverse = measured_inverse(0.0, rho, t, epsilon_0)
full_rise = full_inverse - a / (1 + epsilon_0 * a)
vacuum_loss = 1 - full_rise / rise
vacuum_estimate = 1 - (1 + epsilon_0 * a)**-4
assert abs(vacuum_loss - vacuum_estimate) < 0.003  # higher powers of D

# Rough sizes of neglected effects.
interface_capacitance = 1.0   # F/m2, each interface
interface_rise = 2 / (interface_capacitance * t)
interface_drop = edge_p / interface_capacitance
barrier = 0.9                 # eV
dos_mass = 5.0                # electron masses, all bands together
band_density = 2 * (2 * np.pi * dos_mass * m_e * boltzmann * temperature
                    / planck**2)**1.5
gap_to_fermi = barrier - interface_drop - centre_potential
electrons = band_density * np.exp(-gap_to_fermi * e / (boltzmann * temperature))
assert electrons < 1e-3 * charge_number

tunnel_mass = 1.0             # electron masses
profile = barrier - interface_drop - potential
assert profile.min() > 0
decay = np.sqrt(2 * tunnel_mass * m_e * e * profile) / hbar
tunnel_exponent = 2 * np.sum((decay[1:] + decay[:-1]) / 2) * t / 400

# Near field of separate doubly charged vacancies, each in a neutral cell.
vacancies = charge_number / 2
cell_radius = (3 / (4 * np.pi * vacancies))**(1 / 3)
inner_radius = 0.4e-9
shape = quad(lambda u: (1 - u**3)**2 / u**2,
             inner_radius / cell_radius, 1)[0] / cell_radius
near_square = vacancies * (2 * e)**2 / (4 * np.pi) * shape
grain_rise = 5 / 3 * b * near_square  # isotropic cubic law, random direction

curie_temperature = 35.0
curie_constant = chi * (temperature - curie_temperature)
hot = 358.0
hot_a = (hot - curie_temperature) / (epsilon_0 * curie_constant)
equivalent_heating = epsilon_0 * curie_constant * rise
edge_field = a * edge_p + b * edge_p**3
breakdown = 1.0e8             # V/m

print(f"Susceptibility without charge: {chi:.0f}")
print(f"Linear coefficient a: {a:.4e} m/F")
print(f"Cubic coefficient b: {b:.2e} V m^5/C^3")
print(f"Film thickness: {t*1e9:.0f} nm")
print(f"Net charge number density: {charge_number*1e-6:.2e} cm^-3")
print(f"Charge density rho: {rho:.4e} C/m^3")
print(f"Edge polarization: {edge_p*100:.3f} uC/cm2")
print(f"Edge field: {edge_field*1e-8:.3f} MV/cm")
print(f"Centre potential above film edges: {centre_potential:.3f} V")
print(f"Rise of mean inverse susceptibility: {rise:.4e} m/F")
print(f"Rise relative to a: {100*rise/a:.2f} %")
print(f"Rise at film edge: {3*rise:.4e} m/F")
print(f"Mean inverse susceptibility: {mean_inverse:.4e} m/F")
print(f"Same from Poisson solver: {measured_inverse(0, rho, t):.4e} m/F")
print(f"Effective susceptibility: {effective_chi:.1f}")
print(f"Plain mean of susceptibility: {mean_chi:.1f}")
print(f"Capacitance without charge: {100/(a*t):.3f} uF/cm2")
print(f"Capacitance with charge: {100/(mean_inverse*t):.3f} uF/cm2")
print(f"Largest relative error, rise tests: {worst_rise:.1e}")
print(f"Largest relative error, bias tests: {worst_bias:.1e}")
print(f"Loss of rise from vacuum term, solver: {100*vacuum_loss:.2f} %")
print(f"Loss of rise, leading estimate: {100*vacuum_estimate:.2f} %")
print(f"Rough capacitance per interface: {interface_capacitance*100:.0f} uF/cm2")
print(f"Interface addition to mean inverse: {interface_rise:.2e} m/F")
print(f"Interface addition / charge rise: {interface_rise/rise:.2f}")
print(f"Potential drop at each interface: {interface_drop:.3f} V")
print(f"Rough electrode barrier: {barrier:.1f} eV")
print(f"Rough density-of-states mass: {dos_mass:.0f} electron masses")
print(f"Centre band edge above Fermi level: {gap_to_fermi:.2f} eV")
print(f"Electron density at centre: {electrons*1e-6:.1e} cm^-3")
print(f"Rough tunnelling mass: {tunnel_mass:.0f} electron mass")
print(f"Tunnelling exponent through film: {tunnel_exponent:.0f}")
print(f"Vacancy cell radius: {cell_radius*1e9:.2f} nm")
print(f"Near-field inner cutoff: {inner_radius*1e9:.1f} nm")
print(f"Discrete-charge addition / charge rise: {grain_rise/rise:.2f}")
print(f"Rough breakdown field: {breakdown*1e-8:.1f} MV/cm")
print(f"Edge field / breakdown field: {edge_field/breakdown:.2f}")
print(f"Rough Curie-Weiss temperature: {curie_temperature:.0f} K")
print(f"Reference temperature: {temperature:.0f} K")
print(f"Curie constant from inputs: {curie_constant:.0f} K")
print(f"Heating that raises a equally: {equivalent_heating:.1f} K")
print(f"Temperature of use: {hot:.0f} K")
print(f"Uncharged susceptibility when hot: {1/(epsilon_0*hot_a):.1f}")
print(f"Charged susceptibility when hot: {1/(epsilon_0*(hot_a+rise)):.1f}")
print(f"Charge rise relative to hot a: {100*rise/hot_a:.2f} %")
print("checks complete")
```

Running it gives:

```
Susceptibility without charge: 300
Linear coefficient a: 3.7647e+08 m/F
Cubic coefficient b: 7.00e+09 V m^5/C^3
Film thickness: 50 nm
Net charge number density: 2.00e+19 cm^-3
Charge density rho: 3.2044e+06 C/m^3
Edge polarization: 8.011 uC/cm2
Edge field: 0.338 MV/cm
Centre potential above film edges: 0.399 V
Rise of mean inverse susceptibility: 4.4922e+07 m/F
Rise relative to a: 11.93 %
Rise at film edge: 1.3477e+08 m/F
Mean inverse susceptibility: 4.2139e+08 m/F
Same from Poisson solver: 4.2139e+08 m/F
Effective susceptibility: 268.0
Plain mean of susceptibility: 270.3
Capacitance without charge: 5.313 uF/cm2
Capacitance with charge: 4.746 uF/cm2
Largest relative error, rise tests: 6.2e-06
Largest relative error, bias tests: 6.7e-07
Loss of rise from vacuum term, solver: 1.44 %
Loss of rise, leading estimate: 1.32 %
Rough capacitance per interface: 100 uF/cm2
Interface addition to mean inverse: 4.00e+07 m/F
Interface addition / charge rise: 0.89
Potential drop at each interface: 0.080 V
Rough electrode barrier: 0.9 eV
Rough density-of-states mass: 5 electron masses
Centre band edge above Fermi level: 0.42 eV
Electron density at centre: 2.4e+13 cm^-3
Rough tunnelling mass: 1 electron mass
Tunnelling exponent through film: 378
Vacancy cell radius: 2.88 nm
Near-field inner cutoff: 0.4 nm
Discrete-charge addition / charge rise: 0.04
Rough breakdown field: 1.0 MV/cm
Edge field / breakdown field: 0.34
Rough Curie-Weiss temperature: 35 K
Reference temperature: 300 K
Curie constant from inputs: 79500 K
Heating that raises a equally: 31.6 K
Temperature of use: 358 K
Uncharged susceptibility when hot: 246.1
Charged susceptibility when hot: 224.2
Charge rise relative to hot a: 9.79 %
checks complete
```
